# Inverse-Square Divergence of Q at a Symmetry-Protected Bound State: a program that tests the result

```python
"""
Result under test: a simple C2-even bound state at the zone centre of a lossless
C2-symmetric photonic-crystal slab, below the diffraction threshold, generically
turns into a resonance with Q proportional to 1/k^2 at small nonzero in-plane
wavevector k. The law fails where the amplitude linear in k vanishes.
For a z-symmetric grating (E along the bars, k across them) the coefficient is
    Q = k0 L N (k0^2 + p^2) / (2 I^2 k^2),
    N = integral of eps |u0|^2,   I = integral of W d(u0)/dx   (one period, all z),
u0: bound state; W: real even standing wave at normal incidence whose zeroth order
has value 1 and outward slope p at the slab surface; k0 = omega/c; L: period.
Internally lengths are in periods (L = 1) and "w" means k0 = omega/c.
Time factor exp(-i omega t): decaying resonances have Im w < 0.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import j1

PERIOD_NM = 900.0
THICK_NM = 450.0
FILL = 0.70
INDEX = 2.1                      # rough near-infrared index of AlN
EPS = INDEX**2
G = 2 * np.pi
HBARC = constants.hbar * constants.c / constants.e * 1e9     # eV nm
H = THICK_NM / PERIOD_NM


def bar_matrix(order, eps_bar=EPS, slots=()):
    """Fourier matrix of the bar profile; slots = (centre, width) of air cuts."""
    m = np.arange(-order, order + 1)
    d = m[:, None] - m[None, :]
    c = (eps_bar - 1) * FILL * np.sinc(d * FILL) + (d == 0)
    for centre, width in slots:
        c = c - ((eps_bar - 1) * width * np.sinc(d * width)
                 * np.exp(-2j * np.pi * d * centre))
    return c


def layer_dtn(A, half):
    """Surface slope operator sqrt(A) tanh(sqrt(A) half) for even u'' = A u."""
    a, V = np.linalg.eig(np.asarray(A, dtype=complex))
    s = np.sqrt(a)
    return (V * (s * np.tanh(s * half))) @ np.linalg.inv(V)


def te_matrix(w, k, T, h):
    """Matching matrix for E along the bars, outgoing zeroth order."""
    order = (len(T) - 1) // 2
    K = k + G * np.arange(-order, order + 1)
    out = np.sqrt(K**2 - w**2 + 0j)
    out[order] = -1j * np.sqrt(w**2 - k**2 + 0j)
    return layer_dtn(np.diag(K**2) - w**2 * T, h / 2) + np.diag(out)


def first_real_root(F, grid):
    """Lowest w at which an eigenvalue of the real symmetric F(w) crosses zero."""
    def negatives(w):
        return int(np.sum(np.linalg.eigvalsh(F(w)) < 0))
    lo, n_lo = grid[0], negatives(grid[0])
    for hi in grid[1:]:
        n_hi = negatives(hi)
        if n_hi != n_lo:
            a, b = lo, hi
            for _ in range(46):
                mid = 0.5 * (a + b)
                if negatives(mid) == n_lo:
                    a = mid
                else:
                    b = mid
            mid = 0.5 * (a + b)
            # a pole also changes the count, but leaves no small eigenvalue
            if np.min(np.abs(np.linalg.eigvalsh(F(mid)))) < 1e-7:
                return mid
        lo, n_lo = hi, n_hi
    raise RuntimeError("no bound state found")


def complex_root(F, start):
    """Secant search for the complex w at which F(w) becomes singular."""
    def small(w):
        e = np.linalg.eigvals(F(w))
        return e[np.argmin(np.abs(e))]
    x0, x1 = complex(start), start + 1e-5 * (1 - 0.5j)
    f0, f1 = small(x0), small(x1)
    for _ in range(60):
        if f1 == f0:
            break
        x2 = x1 - f1 * (x1 - x0) / (f1 - f0)
        x0, f0, x1 = x1, f1, x2
        f1 = small(x1)
        if abs(x1 - x0) < 1e-11:
            break
    assert abs(f1) < 1e-9, "resonance search did not converge"
    return x1


GRID = np.arange(G / np.sqrt(EPS), 0.995 * G, 0.01)


def bound_state(T, h):
    """Bound state at k = 0 and the overlaps that fix its radiative loss."""
    order = (len(T) - 1) // 2
    n, half = len(T), h / 2
    m = np.arange(-order, order + 1)
    odd, even = np.zeros((n, order)), np.zeros((n, order + 1))
    even[order, 0] = 1
    for j in range(1, order + 1):
        odd[order + j, j - 1], odd[order - j, j - 1] = np.sqrt(.5), -np.sqrt(.5)
        even[order + j, j], even[order - j, j] = np.sqrt(.5), np.sqrt(.5)
    mm = np.arange(1, order + 1)

    def layer(w, basis):
        return basis.T @ (np.diag((G * m)**2) - w**2 * T) @ basis

    def F_odd(w):
        S = layer_dtn(layer(w, odd), half).real
        return S + np.diag(np.sqrt((G * mm)**2 - w**2))

    w = first_real_root(F_odd, GRID)
    lam, vec = np.linalg.eigh(F_odd(w))
    us = vec[:, np.argmin(np.abs(lam))]
    us = us * np.sign(us[0])
    # standing wave in the x-even sector, zeroth order equal to 1 at the surface
    S = layer_dtn(layer(w, even), half).real
    tail = np.diag(np.sqrt((G * mm)**2 - w**2))
    ws = np.concatenate([[1.0], np.linalg.solve(S[1:, 1:] + tail, -S[1:, 0])])
    slope = S[0] @ ws

    x, wt = np.polynomial.legendre.leggauss(48)
    z, wt = half * (x + 1) / 2, wt * half / 2

    def interior(basis, surface):
        a, V = np.linalg.eigh(layer(w, basis))
        s = np.sqrt(a + 0j)
        prof = (np.cosh(z[:, None] * s) / np.cosh(s * half)).real
        return (prof * (V.T @ surface)) @ V.T @ basis.T

    u, W = interior(odd, us), interior(even, ws)
    u_s, W_s = odd @ us, even @ ws
    kap = np.sqrt(np.abs((G * m)**2 - w**2))
    outside = np.sum(u_s**2 / (2 * kap))
    N = 2 * (wt @ np.sum((u @ T) * u, axis=1) + outside)
    N_vac = 2 * (wt @ np.sum(u * u, axis=1) + outside)
    overlap = 2 * (wt @ np.sum(W * (G * m) * u, axis=1)
                   + np.sum(G * m * W_s * u_s / (2 * kap)))
    d = 1e-5
    slope_w = (us @ (F_odd(w + d) - F_odd(w - d)) @ us) / (2 * d)
    return dict(w=w, N=N, N_vac=N_vac, I=overlap, p=slope, dF=slope_w,
                amp=overlap / np.sqrt((w**2 + slope**2) * N))


def vector_matrix(w, k, Gx, Gy, exx, eyy, ezz, h):
    """Full vector matching matrix for slab modes with even in-plane E."""
    n = len(Gx)
    kx, ky = k[0] + Gx, k[1] + Gy
    K = np.vstack([np.diag(kx), np.diag(ky)])
    P = w**2 * np.eye(2 * n) - K @ np.linalg.inv(ezz) @ K.T
    cross = np.diag(kx * ky)
    R = np.block([[w**2 * exx - np.diag(ky**2), cross],
                  [cross, w**2 * eyy - np.diag(kx**2)]])
    slab = w * np.linalg.solve(P, layer_dtn(-P @ R / w**2, h / 2))
    k2 = kx**2 + ky**2
    beta = 1j * np.sqrt(k2 - w**2 + 0j)
    c = n // 2                                   # index of the zeroth order
    beta[c] = np.sqrt(w**2 - k2[c] + 0j)
    q = -1j * beta / w
    off = np.diag(q * kx * ky / beta**2)
    air = np.block([[np.diag(q * (1 + kx**2 / beta**2)), off],
                    [off, np.diag(q * (1 + ky**2 / beta**2))]])
    return slab + air


# ---------------------------------------------------------------- grating
ORDER = 7
T = bar_matrix(ORDER)
b = bound_state(T, H)
w0 = b["w"]
loss = b["amp"]**2                  # |Im w| / k^2 from the overlap formula
q_coef = w0 / (2 * loss)            # Q k^2
assert w0 < G                       # only the zeroth order radiates
assert abs(b["dF"] / (-w0 * b["N"]) - 1) < 1e-5     # stored energy


def te_res(k, TT=T, h=H, start=w0):
    return complex_root(lambda w: te_matrix(w, k, TT, h), start)


assert abs(te_res(0.0).imag) < 1e-11
ks = np.array([0.01, 0.02])
gam = np.array([-te_res(k).imag for k in ks])
err = gam / (loss * ks**2) - 1
exponent = -np.log2(gam[1] / gam[0])
assert abs(err[0]) < 5e-3
assert abs(err[1] / err[0] - 4) < 0.4               # error is of order k^2
assert abs(exponent + 2) < 0.02

fine = bound_state(bar_matrix(11), H)
conv_w = fine["w"] / w0 - 1
conv_q = (fine["w"] / (2 * fine["amp"]**2)) / q_coef - 1
assert abs(conv_w) < 2e-3 and abs(conv_q) < 0.03

# C2 is the cause: one off-centre slot opens the channel, a C2 pair does not
slot_nm = np.array([2.0, 4.0])
slot_res = [te_res(0.0, bar_matrix(ORDER, slots=((0.15, s / PERIOD_NM),)))
            for s in slot_nm]
slot_ratio = slot_res[1].imag / slot_res[0].imag
slot_q = [r.real / (-2 * r.imag) for r in slot_res]
s4 = slot_nm[1] / PERIOD_NM
pair = te_res(0.0, bar_matrix(ORDER, slots=((0.15, s4), (-0.15, s4))))
assert abs(slot_ratio - 4) < 0.4
assert abs(pair.imag) < 1e-11 and -slot_res[0].imag > 1e-9

# exceptional thickness at which the linear amplitude vanishes
def amplitude(h):
    return bound_state(T, h)["amp"]


heights = np.linspace(0.9, 1.5, 25)
amps = [amplitude(h) for h in heights]
h_star = None
for i in range(len(heights) - 1):
    if amps[i] * amps[i + 1] < 0:
        trial = brentq(amplitude, heights[i], heights[i + 1], xtol=1e-13)
        if abs(amplitude(trial)) < 1e-8:            # a zero, not a sign jump
            h_star = trial
            break
assert h_star is not None
w_star = bound_state(T, h_star)["w"]
k6 = [0.05, 0.10]
g6 = [-te_res(k, h=h_star, start=w_star).imag for k in k6]
exponent6 = -np.log2(g6[1] / g6[0])
assert abs(exponent6 + 6) < 0.3

# ------------------------------------------- vector solver on the same grating
def grating_vector(order, eps_z=EPS):
    m = np.arange(-order, order + 1)
    exx = np.linalg.inv(bar_matrix(order, 1 / EPS))  # D normal to the walls
    eyy, ezz = bar_matrix(order), bar_matrix(order, eps_z)
    return lambda w, k: vector_matrix(w, k, G * m, 0.0 * m, exx, eyy, ezz, H)


FV = grating_vector(ORDER)
same = complex_root(lambda w: FV(w, (0.05, 0.0)), te_res(0.05).real)
vector_gap = abs(same - te_res(0.05))
assert vector_gap < 1e-9


def along_bars(F, start, k=0.01):
    r = complex_root(lambda w: F(w, (0.0, k)), start)
    return r.real / (-2 * r.imag) * k**2


qy = along_bars(FV, w0)
qy_half = along_bars(FV, w0, 0.005)
qy_fine = along_bars(grating_vector(11), fine["w"])
qy_biref = along_bars(grating_vector(ORDER, (INDEX + 0.04)**2), w0)
assert abs(qy_half / qy - 1) < 0.02                 # 1/k^2 along the bars too
assert abs(qy_fine / qy - 1) < 0.05

# ---------------------------------- two-dimensional lattice, tilted elliptic holes
AX, BX, TILT = 0.32, 0.20, np.radians(25)
side = np.arange(-2, 3)
g1, g2 = [a.ravel() * G for a in np.meshgrid(side, side, indexing="ij")]
dx, dy = g1[:, None] - g1[None, :], g2[:, None] - g2[None, :]
rho = np.hypot(AX * (dx * np.cos(TILT) + dy * np.sin(TILT)),
               BX * (-dx * np.sin(TILT) + dy * np.cos(TILT)))
safe = np.where(rho == 0, 1.0, rho)
shape = np.where(rho == 0, 1.0, 2 * j1(safe) / safe)
E2 = EPS * np.eye(len(g1)) - (EPS - 1) * np.pi * AX * BX * shape


def F2(w, k):
    return vector_matrix(w, k, g1, g2, E2, E2, E2, H)


n2 = len(g1)
proj = np.zeros((2 * n2, 2 * (n2 // 2)))            # C2-even vector fields
for i in range(n2 // 2):
    for comp in (0, 1):
        proj[comp * n2 + i, 2 * i + comp] = np.sqrt(0.5)
        proj[comp * n2 + n2 - 1 - i, 2 * i + comp] = -np.sqrt(0.5)
w2 = first_real_root(lambda w: (proj.T @ F2(w, (0., 0.)) @ proj).real, GRID)
assert w2 < G


def gamma2(deg, k=0.005):
    t = np.radians(deg)
    r = complex_root(lambda w: F2(w, (k * np.cos(t), k * np.sin(t))), w2)
    return -r.imag / k**2


gx, gy, gd = gamma2(0), gamma2(90), gamma2(45)
form = np.array([[gx, gd - (gx + gy) / 2], [gd - (gx + gy) / 2, gy]])
principal = np.linalg.eigvalsh(form)
assert principal[0] > 1e-3 * principal[1]           # loss in every direction
misfit = 0.0
for deg in (20, 160):
    v = np.array([np.cos(np.radians(deg)), np.sin(np.radians(deg))])
    misfit = max(misfit, abs(gamma2(deg) - v @ form @ v) / principal[1])
evenness = abs(gamma2(200) / gamma2(20) - 1)
exponent2 = -2 - np.log2(gamma2(20, 0.01) / gamma2(20))
assert misfit < 0.02 and evenness < 1e-5
assert abs(exponent2 + 2) < 0.05

# --------------------------------------------- effects left out, rough inputs
loss_db_cm, width_um, index_excess = 1.0, 100.0, 0.04
alpha = loss_db_cm * np.log(10) / 10 / 1e7          # 1/nm
q_abs = w0 / PERIOD_NM * INDEX / alpha
angle_abs = np.degrees(np.arcsin(np.sqrt(q_coef / q_abs) / w0))
k_width = np.pi * PERIOD_NM / (width_um * 1e3)
q_width = q_coef / k_width**2
bar_part = (b["N"] - b["N_vac"]) / (EPS - 1) / b["N"]
dispersion = INDEX * index_excess * bar_part

# ---------------------------------------------------------------- output
L = PERIOD_NM
print(f"period {L:.0f} nm, thickness {THICK_NM:.0f} nm, bar fill {FILL:.2f}")
print(f"rough AlN index {INDEX:.2f}, permittivity {EPS:.3f}")
print(f"plane waves in grating model: {2*ORDER+1}")
print(f"bound-state photon energy: {HBARC*w0/L:.5f} eV")
print(f"bound-state vacuum wavelength: {2*np.pi*L/w0:.1f} nm")
print(f"diffraction threshold at k=0: {HBARC*G/L:.5f} eV")
print(f"k0 = {w0/L:.6e} 1/nm")
print("bound state scaled to unit surface Fourier vector:")
print(f"  N = {b['N']*L**2:.5e} nm^2")
print(f"  |I| = {abs(b['I'])*L:.5e} nm")
print(f"  p = {b['p']/L:.5e} 1/nm")
print(f"Q k^2 across bars, overlap formula: {q_coef/L**2:.5e} 1/nm^2")
print(f"energy change with 23 plane waves: {100*conv_w:.4f} %")
print(f"Q k^2 change with 23 plane waves: {100*conv_q:.3f} %")
print(f"exponent of Q, direct resonances: {exponent:.4f}")
print(f"formula error in loss at kL=0.01, 0.02: {err[0]:.3e}, {err[1]:.3e}")
print("angle (deg), k (1/nm), Q direct, Q formula:")
guess = w0
for deg in (0.25, 0.5, 1.0, 2.0, 4.0):
    k = w0 * np.sin(np.radians(deg))
    r = te_res(k, start=guess)
    guess = r.real
    print(f"  {deg:.2f}  {k/L:.4e}  {-r.real/(2*r.imag):.4e}  {q_coef/k**2:.4e}")
print(f"Q k^2 along bars, vector solver: {qy/L**2:.4e} 1/nm^2")
print(f"  change with 23 plane waves: {100*(qy_fine/qy-1):.2f} %")
print(f"vector minus scalar resonance, relative: {vector_gap/w0:.1e}")
print(f"exceptional thickness (I=0): {h_star*L:.2f} nm")
print(f"  bound-state energy there: {HBARC*w_star/L:.5f} eV")
print(f"  exponent of Q there: {exponent6:.3f}")
print(f"Q at k=0, off-centre slot 2 nm, 4 nm: {slot_q[0]:.3e}, {slot_q[1]:.3e}")
print(f"  ratio of losses, 4 nm to 2 nm: {slot_ratio:.3f}")
print(f"  C2 pair of 4 nm slots, |Im w|/Re w: {abs(pair.imag)/pair.real:.1e}")
print(f"2D lattice: hole semi-axes {AX*L:.0f}, {BX*L:.0f} nm, tilt 25 deg")
print(f"  plane waves {n2}, bound-state energy {HBARC*w2/L:.4f} eV")
print(f"  principal Q k^2: {w2/(2*principal[1])/L**2:.3e}, "
      f"{w2/(2*principal[0])/L**2:.3e} 1/nm^2")
print(f"  exponent of Q at 20 deg: {exponent2:.4f}")
print(f"  largest misfit of quadratic form: {100*misfit:.3f} %")
print("effects left out (rough inputs):")
print(f"  loss {loss_db_cm:.0f} dB/cm: Q limit {q_abs:.2e}, "
      f"equal to radiative Q at {angle_abs:.3f} deg")
print(f"  width {width_um:.0f} um, k=pi/width: Q without edge loss about {q_width:.2e}")
print(f"  group index excess {index_excess:.2f}: Q k^2 up {100*dispersion:.2f} %")
print(f"  extraordinary index +0.04: Q k^2 along bars changes "
      f"{100*(qy_biref/qy-1):.2f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
period 900 nm, thickness 450 nm, bar fill 0.70
rough AlN index 2.10, permittivity 4.410
plane waves in grating model: 15
bound-state photon energy: 0.80439 eV
bound-state vacuum wavelength: 1541.3 nm
diffraction threshold at k=0: 1.37760 eV
k0 = 4.076447e-03 1/nm
bound state scaled to unit surface Fourier vector:
  N = 3.69480e+06 nm^2
  |I| = 7.85411e+03 nm
  p = 2.30755e-02 1/nm
Q k^2 across bars, overlap formula: 6.03312e-05 1/nm^2
energy change with 23 plane waves: -0.0020 %
Q k^2 change with 23 plane waves: 0.022 %
exponent of Q, direct resonances: -1.9994
formula error in loss at kL=0.01, 0.02: -1.379e-04, -5.513e-04
angle (deg), k (1/nm), Q direct, Q formula:
  0.25  1.7787e-05  1.9076e+05  1.9070e+05
  0.50  3.5573e-05  4.7738e+04  4.7675e+04
  1.00  7.1144e-05  1.1982e+04  1.1920e+04
  2.00  1.4227e-04  3.0432e+03  2.9808e+03
  4.00  2.8436e-04  8.0786e+02  7.4612e+02
Q k^2 along bars, vector solver: 2.5748e-04 1/nm^2
  change with 23 plane waves: 0.06 %
vector minus scalar resonance, relative: 2.8e-15
exceptional thickness (I=0): 1048.29 nm
  bound-state energy there: 0.72790 eV
  exponent of Q there: -5.984
Q at k=0, off-centre slot 2 nm, 4 nm: 2.359e+05, 5.882e+04
  ratio of losses, 4 nm to 2 nm: 4.015
  C2 pair of 4 nm slots, |Im w|/Re w: 3.6e-18
2D lattice: hole semi-axes 288, 180 nm, tilt 25 deg
  plane waves 25, bound-state energy 0.8037 eV
  principal Q k^2: 3.937e-05, 1.162e-04 1/nm^2
  exponent of Q at 20 deg: -2.0004
  largest misfit of quadratic form: 0.005 %
effects left out (rough inputs):
  loss 1 dB/cm: Q limit 3.72e+05, equal to radiative Q at 0.179 deg
  width 100 um, k=pi/width: Q without edge loss about 6.11e+04
  group index excess 0.04: Q k^2 up 1.77 %
  extraordinary index +0.04: Q k^2 along bars changes 0.38 %
ALL CHECKS PASSED
```
